# Frosch–Foley hyperfine constants of a diatomic radical as electronic expectation values, part 1

(Sections cited here and not found follow in the second part.)

## I. From symmetry to the one-electron constants

### What symmetry and dimensions allow

Consider a diatomic radical in an electronic state with \(\Lambda=\pm1\) and spin \(S\), and let one of its nuclei carry a spin \(I\) and a magnetic dipole moment. The nuclei are held fixed. The origin is at the magnetic nucleus and \(z\) lies along the bond. All angular momenta are in units of \(\hbar\), and their components refer to axes fixed in the molecule. We want the operator that describes the magnetic hyperfine interaction to first order, within the set of states labelled by \(\Lambda\), \(M_S\) and \(M_I\).

Three facts limit its form. It is linear in \(\mathbf I\), because the nuclear moment is proportional to \(\mathbf I\) and we work to first order in that moment. It is at most linear in \(\mathbf S\), because the interaction contains each electron's spin at most once. It is also unchanged by rotation about \(z\), by reflection in a plane containing \(z\), and by time reversal.

Rotation about \(z\) requires conservation of \(\Lambda+M_S+M_I\). Time reversal changes the signs of \(\mathbf I\), \(\mathbf S\) and \(L_z\), so an allowed product contains an even number of them. The candidates are as follows.

- Without electron spin, \(I_z\) alone is odd under time reversal, while \(I_zL_z\) is even. The components \(I_\pm\) would need \(\Lambda\) to change by one, and no such pair of states exists in the set.
- With electron spin and unchanged \(\Lambda\), rotation allows \(I_zS_z\), \(I_xS_x+I_yS_y\) and \((\mathbf I\times\mathbf S)_z\). The third is an axial vector component along \(z\) and changes sign under reflection in a plane containing \(z\), so it is excluded. Multiplying any of the three by \(L_z\) makes it odd under time reversal.
- With a change of \(\Lambda\) from \(-1\) to \(+1\), the spins must together lose two units. This leaves \(I_-S_-\), accompanied by its Hermitian conjugate. Reflection in the \(xz\) plane sends \(I_\mp\) to \(-I_\pm\) and \(S_\mp\) to \(-S_\pm\). If the two states are phased so that this reflection exchanges them, it turns the term into its conjugate, so the coefficient must be real.

There are therefore four constants. In the Frosch–Foley arrangement,

\[
H=aI_zL_z+b\,\mathbf I\cdot\mathbf S+cI_zS_z
+\frac d2\left(e^{2i\phi}I_-S_-+e^{-2i\phi}I_+S_+\right).
\tag{1}
\]

Here \(I_\pm=I_x\pm iI_y\), and likewise for \(S_\pm\). Within the set, \(e^{2i\phi}\) stands for the operator \(|{+1}\rangle\langle{-1}|\). This fixes a phase convention, \(\langle{+1}|e^{2i\phi}|{-1}\rangle=+1\). If one state is multiplied by \(-1\), the sign in front of \(d\) must be reversed.

Dimensions fix the scale. The interaction of two magnetic moments is \(\mu_0\) times their product divided by the cube of a length. Define

\[
K=\frac{\mu_0}{4\pi}\,\mu_B g_N\mu_N,
\tag{2}
\]

where the nuclear moment is \(\boldsymbol\mu=g_N\mu_N\mathbf I\). Each constant is then \(K\) times a number times an electronic average with the dimension of inverse volume. Division by \(h\) gives a frequency. What remains is to find the numbers and the averages.

### The interaction with the nuclear moment

The vector potential of a point moment is

\[
\mathbf A=\frac{\mu_0}{4\pi}\frac{\boldsymbol\mu\times\mathbf r}{r^3}
=\frac{\mu_0}{4\pi}\nabla\times\left(\frac{\boldsymbol\mu}{r}\right).
\tag{3}
\]

The second form follows from \(\nabla(1/r)=-\mathbf r/r^3\), since \(\nabla\times(\boldsymbol\mu/r)=\nabla(1/r)\times\boldsymbol\mu=\boldsymbol\mu\times\mathbf r/r^3\). It also shows that \(\nabla\cdot\mathbf A=0\).

An electron has charge \(-e\), so its kinetic energy is \((\mathbf p+e\mathbf A)^2/2m\). Its spin moment is \(-g\mu_B\mathbf s\), with \(g>0\), so its energy in the field \(\mathbf B=\nabla\times\mathbf A\) is \(+g\mu_B\mathbf s\cdot\mathbf B\). To first order in the nuclear moment,

\[
H_1=\frac em\mathbf A\cdot\mathbf p+g\mu_B\mathbf s\cdot\mathbf B.
\tag{4}
\]

The two cross terms \(\mathbf A\cdot\mathbf p\) and \(\mathbf p\cdot\mathbf A\) are equal because \(\nabla\cdot\mathbf A=0\). The term in \(\mathbf A^2\) is of second order and is dropped. Equation (4) is nonrelativistic and treats the nucleus as a point.

### The orbital constant

The identity \((\boldsymbol\mu\times\mathbf r)\cdot\mathbf p=\boldsymbol\mu\cdot(\mathbf r\times\mathbf p)\) and the definition \(\mathbf r\times\mathbf p=\hbar\mathbf l\) give

\[
\frac em\mathbf A\cdot\mathbf p
=\frac{\mu_0}{4\pi}\frac{e\hbar}{m}g_N\mu_N
\frac{\mathbf I\cdot\mathbf l}{r^3}
=2K\frac{\mathbf I\cdot\mathbf l}{r^3},
\tag{5}
\]

because \(\mu_B=e\hbar/2m\).

Take first a single unpaired electron in a \(\pi\) orbital,

\[
\psi_{\pm1}=\frac{f(\rho,z)}{\sqrt{2\pi}}e^{\pm i\phi},
\qquad \int f^2\rho\,d\rho\,dz=1,
\tag{6}
\]

with \(f\) real and \(\rho\) the distance from the axis. The operators \(l_x\) and \(l_y\) change the azimuthal quantum number by one. The factor \(r^{-3}\) does not depend on \(\phi\) and cannot repair that change, so these components have no matrix elements within the pair. The component \(l_z\) gives \(\Lambda\). Hence the orbital interaction is \(2K\langle r^{-3}\rangle I_zL_z\), and

\[
a=2K\left\langle\frac1{r^3}\right\rangle .
\tag{7}
\]

No factor of the electron \(g\) appears, because this is the field of a moving charge. The average converges at the nucleus: \(f^2\) vanishes there as \(\rho^2\), so the integrand, with its volume element, behaves as \(r\,dr\).

### The field at and away from the nucleus

For the spin term we need \(\mathbf B\) as it acts on a density that may be nonzero at the nucleus. Taking the curl of (3) and using \(\nabla\times\nabla\times\mathbf v=\nabla(\nabla\cdot\mathbf v)-\nabla^2\mathbf v\),

\[
B_i=\frac{\mu_0}{4\pi}\sum_j
\left[\partial_i\partial_j\frac1r-\delta_{ij}\nabla^2\frac1r\right]\mu_j.
\tag{8}
\]

Away from the origin, differentiation gives

\[
\partial_i\partial_j\frac1r=\frac{3n_in_j-\delta_{ij}}{r^3}
\equiv T_{ij},\qquad \mathbf n=\frac{\mathbf r}{r}.
\tag{9}
\]

At the origin the derivative must be defined by its action on a smooth density \(F\) that vanishes at large distance. The definition moves both derivatives onto \(F\). Exclude a sphere of radius \(\varepsilon\) and move them back one at a time. The outward normal of the remaining region is \(-\mathbf n\) on the sphere. Therefore

\[
\begin{aligned}
\int_{r>\varepsilon}\frac1r\partial_i\partial_jF\,d^3r
={}&-\oint\frac{n_i}{\varepsilon}\partial_jF\,\varepsilon^2d\Omega
-\int_{r>\varepsilon}\left(\partial_i\frac1r\right)\partial_jF\,d^3r\\
={}&-\varepsilon\oint n_i\partial_jF\,d\Omega
-\oint n_in_jF\,d\Omega
+\int_{r>\varepsilon}T_{ij}F\,d^3r .
\end{aligned}
\tag{10}
\]

The second surface term uses \(\partial_i(1/r)=-n_i/\varepsilon^2\), whose denominator cancels the area factor. As \(\varepsilon\to0\), the first surface term vanishes. The second tends to \(-(4\pi/3)\delta_{ij}F(0)\), because the angular average of \(n_in_j\) is \(\delta_{ij}/3\). Thus

\[
\partial_i\partial_j\frac1r=T_{ij}-\frac{4\pi}{3}\delta_{ij}\delta(\mathbf r).
\tag{11}
\]

The integral over \(T_{ij}\) means the limit in (10). In practice the angular integral is done first, which removes the contribution of \(F(0)\) near the origin because the angular average of \(3n_in_j-\delta_{ij}\) is zero.

The trace of (11) is \(\nabla^2(1/r)=-4\pi\delta(\mathbf r)\), since \(T_{ij}\) is traceless. Inserting both results in (8) gives a delta-function coefficient \(-4\pi/3+4\pi=8\pi/3\), so

\[
g\mu_B\mathbf s\cdot\mathbf B
=gK\sum_{ij}s_i\left[T_{ij}+\frac{8\pi}{3}\delta_{ij}\delta(\mathbf r)\right]I_j .
\tag{12}
\]

The coefficient \(8\pi/3\) can be found without delta functions. The integral of \(\nabla\times(F\mathbf A)\) over all space vanishes, so \(\int F\,\nabla\times\mathbf A=\int\mathbf A\times\nabla F\). For a moment along \(z\), \(\mathbf A\) is proportional to \((-y,x,0)/r^3\), and

\[
\int F(\nabla\times\mathbf A)_z\,d^3r
\propto-\int\frac{x\,\partial_xF+y\,\partial_yF}{r^3}\,d^3r .
\tag{13}
\]

For a spherical density, \(x\partial_xF+y\partial_yF=(x^2+y^2)F'(r)/r\), whose angular average is \(\frac23rF'(r)\). The right side becomes

\[
-4\pi\int_0^\infty\frac23F'(r)\,dr=\frac{8\pi}{3}F(0).
\]

The traceless tensor gives nothing for a spherical density, so this is the whole contact contribution.

### Sorting the dipolar interaction

Let \(\theta\) and \(\phi\) be the polar angles of \(\mathbf r\). Then

\[
\mathbf n\cdot\mathbf I=\cos\theta\,I_z
+\tfrac12\sin\theta\left(e^{-i\phi}I_++e^{i\phi}I_-\right),
\tag{14}
\]

and the same holds for \(\mathbf s\). For one electron \(\mathbf s=\mathbf S\). Multiplying the two expressions gives

\[
\begin{aligned}
3(\mathbf n\cdot\mathbf I)(\mathbf n\cdot\mathbf S)-\mathbf I\cdot\mathbf S
={}&3\cos^2\theta\,I_zS_z
+\tfrac34\sin^2\theta\,(I_+S_-+I_-S_+)-\mathbf I\cdot\mathbf S\\
&+\tfrac32\sin\theta\cos\theta
\left[e^{-i\phi}(I_zS_++I_+S_z)+e^{i\phi}(I_zS_-+I_-S_z)\right]\\
&+\tfrac34\sin^2\theta
\left(e^{-2i\phi}I_+S_++e^{2i\phi}I_-S_-\right).
\end{aligned}
\tag{15}
\]

The first line leaves \(\Lambda\) unchanged. The second changes it by one and has no matrix elements within the pair. The third connects \(\Lambda=-1\) with \(\Lambda=+1\).

In the first line use \(I_+S_-+I_-S_+=2(\mathbf I\cdot\mathbf S-I_zS_z)\). The coefficient of \(I_zS_z\) is

\[
3\cos^2\theta-\tfrac32\sin^2\theta=\tfrac32(3\cos^2\theta-1),
\]

and the coefficient of \(\mathbf I\cdot\mathbf S\) is

\[
\tfrac32\sin^2\theta-1=-\tfrac12(3\cos^2\theta-1).
\]

Multiplication by \(gK/r^3\) and averaging give

\[
c=\frac32gK\left\langle\frac{3\cos^2\theta-1}{r^3}\right\rangle,
\qquad b_{\rm dip}=-\frac c3 .
\tag{16}
\]

For the third line, (6) gives \(\psi_{+1}^*e^{2i\phi}\psi_{-1}=f^2/2\pi=|\psi_{\pm1}|^2\). The coefficient of \(I_-S_-\) is therefore \(\frac34gK\langle\sin^2\theta/r^3\rangle\). In (1) this coefficient is \(d/2\), so

\[
d=\frac32gK\left\langle\frac{\sin^2\theta}{r^3}\right\rangle .
\tag{17}
\]

### The contact identity

The delta function in (12) multiplies \(\mathbf S\cdot\mathbf I\). Its expectation value defines the Fermi contact constant,

\[
b_F=\frac{8\pi}{3}gK|\psi(0)|^2 .
\tag{18}
\]

The full coefficient of \(\mathbf I\cdot\mathbf S\) is \(b=b_F+b_{\rm dip}\). With (16),

\[
b=b_F-\frac c3,\qquad\text{hence}\qquad b+\frac c3=b_F .
\tag{19}
\]

The identity has a direct meaning. At fixed \(\Lambda\), (1) couples \(I_x\) to \(S_x\) and \(I_y\) to \(S_y\) with strength \(b\), and \(I_z\) to \(S_z\) with strength \(b+c\). The mean of the three is \(b+c/3\). The dipolar tensor is traceless and cannot contribute to this mean, so the contact interaction supplies all of it. The constant \(b\) by itself is a mixture of contact and dipolar parts.

An equivalent arrangement separates the two physical parts:

\[
b\,\mathbf I\cdot\mathbf S+cI_zS_z
=b_F\,\mathbf I\cdot\mathbf S+\frac c3\left(3I_zS_z-\mathbf I\cdot\mathbf S\right).
\tag{20}
\]

An implementation that reads constants must know which arrangement they belong to. Using \(b_F\) in place of \(b\) in (1) shifts the coefficient of \(\mathbf I\cdot\mathbf S\) by \(c/3\).

For the orbital (6), \(\psi(0)=0\) because the nucleus lies on the axis. A single \(\pi\) electron thus has \(b_F=0\) and \(b=-c/3\). Equation (18) gives a nonzero value for a \(\sigma\) electron whose orbital does not vanish at the nucleus; for such an electron \(a\) and \(d\) are absent. A nonzero contact constant in a \(\Pi\) radical needs the many-electron treatment below.

## II. Many electrons, implementation and the CH radical

### Symbols and results carried over

The magnetic nucleus is at the origin and \(z\) is the bond axis. The strength is \(K=(\mu_0/4\pi)\mu_Bg_N\mu_N\), and \(g>0\) is the electron factor. The hyperfine operator is

\[
H=aI_zL_z+b\,\mathbf I\cdot\mathbf S+cI_zS_z
+\frac d2\left(|{+}\rangle\langle{-}|I_-S_-+|{-}\rangle\langle{+}|I_+S_+\right),
\tag{21}
\]

where \(|\pm\rangle\) denotes \(\Lambda=\pm1\). The spin of each electron couples to \(\mathbf I\) through \(gK[T_{ij}+(8\pi/3)\delta_{ij}\delta(\mathbf r)]\), with \(T_{ij}=(3n_in_j-\delta_{ij})/r^3\). The orbital coupling is \(2K\,\mathbf I\cdot\mathbf l/r^3\). For one electron, \(a\), \(c\) and \(d\) contain the averages of \(r^{-3}\), \((3\cos^2\theta-1)/r^3\) and \(\sin^2\theta/r^3\), with prefactors \(2K\), \(\frac32gK\) and \(\frac32gK\). The contact constant is \(b_F=b+c/3\).

Symmetry has limited the hyperfine operator to four constants, and the interaction with the nuclear moment has given their one-electron expressions and the identity \(b+c/3=b_F\). What remains is to extend these results to many electrons, apply them to the proton in CH, and see where the four-constant form fails.
